# The minus one third limit on short-range order in fcc alloys, part 2

How low can the nearest-neighbour Warren-Cowley parameter \(\alpha\) of a binary fcc alloy be? A site has \(\sigma_i=+1\) for an A atom and \(\sigma_i=-1\) for a B atom. The fraction of A is \(x\), the mean spin is \(m=2x-1\), \(N\) is the number of sites, and \(P\) is the fraction of nearest-neighbour bonds that join unlike atoms. With \(C\) the mean of \(\sigma_i\sigma_j\) over these bonds,

\[
\alpha=1-\frac{P}{2x(1-x)},\qquad
\alpha=\frac{C-m^2}{1-m^2}.
\]

At \(x=1/2\), \(\alpha=C\), and the second-neighbour parameter \(\alpha_2\) is likewise the mean product over second neighbours.

Four mutually neighbouring sites form a tetrahedron \(t\), whose six bond products sum to \(Q_t\ge-2\). In a complete bulk crystal each bond lies in two tetrahedra, each site belongs to eight, and there are two tetrahedra per site. If \(p_{31}\) and \(p_{40}\) are the fractions of tetrahedra occupied 3:1 and 4:0, then at \(x=1/2\)

\[
\alpha=-\frac13+\frac{p_{31}}3+\frac{4p_{40}}3\ \ge\ -\frac13 .
\]

This bulk limit holds for any interactions and temperature. For unequal compositions,

\[
\alpha\ge-\frac{1-2|m|+3m^2}{3(1-m^2)}\qquad(|m|\le1/2),
\]

and no composition permits a bulk value below \(-1/3\).

In a checkerboard (001) layer every in-plane bond is unlike. Between two such layers the bond products cancel, so stacks of them reach the limit at \(x=1/2\). One such stack is L1\(_0\), which has alternating pure A and pure B planes perpendicular to its tetragonal axis \(c\). L1\(_2\), at \(x=3/4\), has pure A layers alternating with checkerboard layers whose B atoms lie directly above one another.

The limits were checked by enumerating a periodic 16-site cell of \(2\times2\times1\) cubic cells. A second proof used the lowest eigenvalue, \(-4\), of the matrix that marks nearest-neighbour pairs. The body-centred cubic (bcc) lattice has no such tetrahedra and allows \(\alpha=-1\).

### 11. A free film can pass the bulk limit

A surface removes tetrahedra that would otherwise restrain the bonds in the outermost layer. Take a laterally infinite (001) film of \(L\) atomic layers at equal composition, and average over the bonds inside the film.

Count per site of one layer. Each layer has two in-plane bonds per site, and each of the \(L-1\) gaps between layers has four. The number of bonds is

\[
2L+4(L-1)=6L-4 .
\]

Every tetrahedron has two corners in one layer and two in the next. Each gap contains two tetrahedra per layer site, so there are \(2(L-1)\) in all. A bond across a gap has both of its tetrahedra in that gap. An in-plane bond has one tetrahedron above it and one below. At a free face one of these is missing, so half the tetrahedron sum gives the bonds of that face only half their proper weight. The missing half must be added:

\[
\sum_{\text{bonds}}\sigma_i\sigma_j=\frac12\sum_tQ_t+\frac12\sum_{\text{two faces}}\sigma_i\sigma_j .
\]

For \(L=1\) both faces belong to the same layer. Its bonds then appear twice in the last sum, which restores their full weight.

Each \(Q_t\) is at least \(-2\). The two faces have \(2\times2=4\) bonds per site, and each product is at least \(-1\). Thus

\[
\sum_{\text{bonds}}\sigma_i\sigma_j\ \ge\ \frac12\,[2(L-1)](-2)+\frac12\,(4)(-1)=-2L .
\]

Division by the number of bonds gives

\[
\alpha\ \ge\ -\frac{2L}{6L-4}=-\frac{L}{3L-2}.
\]

Checkerboard layers reach this value, since their in-plane bonds sum to \(-2L\) and the bonds between layers cancel. The formula gives \(-1\), \(-1/2\), \(-3/7\) and \(-2/5\) for one to four layers. Enumeration of small periodic films with four sites per layer gives \(-1.0000\), \(-0.5000\), \(-0.4286\) and \(-0.4000\). A single layer is a square net, which splits into two checkerboard halves with every bond running from one half to the other. This is why it can order completely.

The distance from the bulk limit is

\[
\frac{L}{3L-2}-\frac13=\frac{3L-(3L-2)}{3(3L-2)}=\frac{2}{3(3L-2)} ,
\]

and it falls as \(1/L\), as expected for a surface effect.

The orientation of the order matters as well. L1\(_0\) with \(c\) in the film plane is a stack of checkerboard layers and reaches the film bound. With \(c\) along the normal, the layers are pure A and pure B in turn. For an even number of layers the composition is equal, the in-plane bonds give \(+2L\), and the bonds between layers give \(-4(L-1)\). Then

\[
\alpha_{\perp}=\frac{2L-4(L-1)}{6L-4}=-\frac{L-2}{3L-2},
\]

which lies above \(-1/3\). The surfaces thus shift the two orientations in opposite directions, although both are perfectly ordered.

### 12. The example: a film alloy with chosen interactions

Take a model alloy with lattice parameters \(a=0.38\) nm and \(c=0.37\) nm in the ordered state and a film of \(L=20\) layers. Its energy is

\[
E=J_1\sum_{\text{first}}\sigma_i\sigma_j+J_2\sum_{\text{second}}\sigma_i\sigma_j,\qquad J_1=40\ \text{meV},\quad J_2=-5\ \text{meV},
\]

where each bond is counted once. Positive \(J_1\) favours unlike first neighbours, and negative \(J_2\) favours like second neighbours. The zero of energy is the random alloy at equal composition, for which both mean products vanish.

**Ordering energy.** A bulk site has six first-neighbour bonds and three second-neighbour bonds. In L1\(_0\) the mean products are \(-1/3\) and \(+1\), so

\[
\frac EN=6(40)\left(-\frac13\right)+3(-5)(1)=-80-15=-95\ \text{meV per atom}.
\]

If every first-neighbour bond could be unlike, the first term would be \(6(40)(-1)=-240\) meV. Frustration leaves one third of that energy available. It also leaves all the stacks of checkerboard layers with the same first-neighbour energy. Among them the second-neighbour term, \(3J_2\alpha_2\), is lowest for \(\alpha_2=1\), which is L1\(_0\).

**Film thickness.** With \(c\) in the plane the layer spacing is \(a/2=0.19\) nm, and the film is \(20\times0.19=3.80\) nm thick. With \(c\) along the normal the spacing is \(c/2=0.185\) nm and the thickness is 3.70 nm. The two values for perfect order are

\[
-\frac{20}{58}=-0.3448,\qquad-\frac{18}{58}=-0.3103 .
\]

They differ from the bulk limit by about 0.011 and 0.023. The second value is a count for a perfect structure that the model holds only weakly. With \(c\) along the normal, an atom in an outer layer has four like and four unlike first neighbours and five like second neighbours, so replacing it by the other kind costs only \(2\times5\times5=50\) meV. This orientation also lies \(4J_1=160\) meV per layer site above the one with \(c\) in the plane. For the film bound to lie within 0.01 of the bulk limit, \(2/[3(3L-2)]<0.01\) is needed, or \(3L-2>66.7\). This requires 23 layers, or 4.37 nm with \(c\) in the plane.

### 13. What temperature does to the example

Thermal averages for the bulk model were sampled by Monte Carlo exchanges of A and B atoms at fixed equal composition, in a periodic cell of 256 sites. The procedure was compared with an exact canonical sum for the 16-site cell at 1500 K. The exact value is \(-0.2616\) and the sampled value \(-0.2621\).

**At 800 K** the thermal energy is \(kT=68.9\) meV. A run started from L1\(_0\) stays ordered, with an order parameter of 0.988, where 1 is perfect order. Longer sampling of this cell gives about 0.993, and a cell of about 7,000 sites gives 0.988. The result of this short run is \(\alpha=-0.3265\) with a standard error of 0.0016, so the excess below is uncertain by about a quarter of its size, and even its first digit is not fixed. The value also depends on the cell: much longer sampling of the 256-site cell gives about \(-0.329\), with \(p_{31}\approx0.012\), while cells of 2,000 to 11,000 sites give \(-0.327\) to \(-0.326\), an excess of about 0.007 for a large crystal. The tetrahedron formula accounts for the distance from the bound: with \(p_{31}=0.0204\) and \(p_{40}=0.0000\) to the digits given,

\[
\alpha+\frac13=\frac{0.0204}{3}=0.0068 .
\]

A simple estimate gives the order of magnitude of this excess. In perfect L1\(_0\) an atom has eight unlike and four like first neighbours, and six like second neighbours. Its bond energy is \(-4J_1+6J_2=-190\) meV. Replacing it by the other kind reverses the sign of all these bonds and costs \(2\times190=380\) meV. At fixed composition such defects come in pairs, one on each kind of plane. If they are rare and independent, the fraction of misplaced atoms is

\[
\delta\approx e^{-380/68.9}\approx0.004 .
\]

Each misplaced atom unbalances eight tetrahedra, and there are two tetrahedra per site, so \(p_{31}\approx8\delta/2=4\delta\approx0.016\). The resulting excess in \(\alpha\) is \(4\delta/3\approx0.005\), which is of the same order as the sampled 0.0068. A closer comparison is not justified. The estimate holds for a large crystal, and in this cell it amounts to only about half a misplaced atom on each kind of plane, so the requirement that defects come in pairs lowers their number: for independent pairs the estimated excess in this cell falls to about 0.0025. The run began in the ordered state, so it shows that L1\(_0\) persists over the length of the run. It does not locate the ordering temperature.

**At 1500 K**, where \(kT=129.3\) meV, the result is \(\alpha=-0.1721\) with a standard error of 0.0006. A second run from a random arrangement gives \(-0.1729\), so the starting state has been forgotten to within the statistical error. The fractions are now \(p_{31}=0.4133\) and \(p_{40}=0.0176\), and

\[
\alpha+\frac13=\frac{0.4133}{3}+\frac{4(0.0176)}{3}\approx0.138+0.023=0.161 .
\]

Most of the excess comes from 3:1 tetrahedra. Compared with random occupation, where \(p_{31}=0.5\) and \(p_{40}=0.125\), the interactions have removed about a sixth of the 3:1 tetrahedra but most of the 4:0 tetrahedra, whose edge sum of \(+6\) is the most costly in first-neighbour energy.

The order parameter at 1500 K is 0.199. It is the mean of the largest of three magnitudes, one for each axis, and such a mean cannot vanish in a finite cell. It is not evidence of long-range order.

The size of the cell also affects \(\alpha\). A cell of 108 sites gives \(-0.1820\), which is 0.010 lower than the result for 256 sites. The cause of this shift was not examined. Longer sampling of the 256-site cell gives about \(-0.173\), and cells of 2,000 to 11,000 sites give about \(-0.167\), some 0.006 higher, so the size effect is far larger than the statistical error.

### 14. Where the statement stops

**Separate neighbour distances.** The bound applies to the mean over all 12 neighbours. In tetragonal L1\(_0\), four neighbours lie in the plane normal to \(c\), at \(a/\sqrt2=0.2687\) nm. The other eight lie at \(\tfrac12\sqrt{a^2+c^2}=0.2652\) nm. The first group consists of like atoms and has \(\alpha=+1\), and the second consists of unlike atoms and has \(\alpha=-1\). The full mean is

\[
\frac{4(+1)+8(-1)}{12}=-\frac13 .
\]

The unlike neighbours are the nearer ones here because \(c<a\); for \(c>a\) they are the farther ones. A measurement that separates the two distances and reports only the group of eight can give values down to \(-1\) without contradicting the bound.

**Composition error.** If \(x=0.49\), then \(|m|=0.02\), and the bulk limit becomes

\[
-\frac{1-0.04+0.0012}{3(0.9996)}=-0.3205 .
\]

An error of one atomic percent raises the limit by 0.013, about as much as the surfaces lower it in the 20-layer film.

**Vacancies.** Suppose that there are vacancies but no tetrahedron contains more than one, that the numbers of A and B atoms are equal, and that the average runs over bonds between occupied sites. A tetrahedron with one empty corner has three bonds, whose sum is at least \(-1\). This is again \(-1/3\) per bond. Each remaining bond still lies in two tetrahedra, so the bulk limit stands. If two vacancies share a tetrahedron, its one remaining bond can be unlike, and the argument no longer gives \(-1/3\). Stacking faults change how the tetrahedra are joined and are not covered here.

### 15. Relation to real films

The example lies in the rough regime of thin L1\(_0\) magnetic films such as CoPt, whose lattice parameters are close to 0.38 and 0.37 nm and which order below roughly 1100 K. A thickness of a few nanometres and an anneal near 800 K are plausible for such films. The interactions \(J_1\) and \(J_2\) are round model values and were not calculated for CoPt. The sampled values of \(\alpha\) are therefore not predictions for that alloy, whereas the bounds do not depend on \(J_1\) and \(J_2\). Real films have surfaces or interfaces, an imperfect composition and thermal disorder. For the numbers used here, free surfaces move \(\alpha\) of a perfectly ordered 20-layer film by \(-0.011\) or \(+0.023\), depending on the direction of \(c\). One atomic percent of composition error moves the bulk limit by \(+0.013\), and thermal disorder at 800 K moves the model's \(\alpha\) by about \(+0.007\) in the bulk and in the 20-layer film with \(c\) in the plane. With \(c\) along the normal the shift is about \(+0.012\), and the weakly held outer layers lose most of their order. Grain boundaries, faults and bonding to a substrate have not been estimated.

These figures suggest how to read a measured value. For a thick, fault-free fcc sample of equal composition, a 12-neighbour \(\alpha\) below \(-1/3\) by more than its uncertainty cannot be produced by stronger ordering forces. No true composition gives such a value either, so the composition assumed in the normalization, the form of the normalization and the separation of neighbour distances should then be examined. For a flat (001) film of a few nanometres at equal composition, the comparison should be made with \(-L/(3L-2)\), provided that the average includes only bonds within the film. Unlike the bulk limit, this value is not a floor for other compositions: an L1\(_2\) film of 21 layers with pure A outer layers has \(x=0.762\) and \(\alpha=-0.356\), below \(-21/61=-0.344\). Most of the computed values used in these notes are collected in the numerical output that follows.

## Calculated quantities

```
equal-composition configurations, 16-site cell: 12870
lowest alpha, fcc, enumerated: -0.333333
configurations at that minimum: 30
their second-neighbour alpha, min and max: 0.3333, 1.0000
lowest alpha, bcc, enumerated: -1.000000
tetrahedra per fcc site: 2
lowest eigenvalue of fcc neighbour matrix: -4.000000
lowest alpha, free film of 1 layer(s): -1.0000
lowest alpha, free film of 2 layer(s): -0.5000
lowest alpha, free film of 3 layer(s): -0.4286
lowest alpha, free film of 4 layer(s): -0.4000
bound at x = 0.75: -0.3333
bound at x = 0.625: -0.2444
J1: 40 meV, J2: -5 meV
exact alpha, 16-site cell, 1500 K: -0.2616
sampled alpha, same cell: -0.2621
anneal temperature: 800 K, kT: 68.9 meV
  alpha: -0.3265, standard error 0.0016
  alpha above the bound by: 0.0068
  p31: 0.0204, p40: 0.0000
  L1_0 order parameter: 0.988
hot temperature: 1500 K, kT: 129.3 meV
  alpha: -0.1721, standard error 0.0006
  alpha above the bound by: 0.1612
  p31: 0.4133, p40: 0.0176
  L1_0 order parameter: 0.199
hot alpha from random start: -0.1729
hot alpha in 108-site cell: -0.1820
L1_0 first-neighbour energy: -80.0 meV/atom
L1_0 second-neighbour energy: -15.0 meV/atom
energy if all first bonds were unlike: -240.0 meV/atom
lattice parameters a, c: 0.38, 0.37 nm
film layers: 20
film, c in plane: alpha -0.3448, thickness 3.80 nm
film, c along normal: alpha -0.3103, thickness 3.70 nm
layers for film bound within 0.01 of bulk: 23 (4.37 nm)
bulk bound at x = 0.49: -0.3205
4 neighbours normal to c: distance 0.2687 nm, alpha 1.0
8 other neighbours: distance 0.2652 nm, alpha -1.0
```
